# A spin sink between nonlocal tunnel contacts: a position-independent signal factor: a numerical check

```python
"""Spin sink between the tunnel contacts of a nonlocal spin valve.

Result under test: on an infinite channel the sink multiplies the signal by
    eta = 2 R_M / (2 R_M + R_N)
for every sink position between injector and detector.
  v   = (V_up - V_down)/2   spin accumulation (volt)
  I_s = I_up - I_down       spin current (ampere)
  R_N = rho*lam/A           spin resistance of one half-infinite channel arm
  R_M = v / I_s             at the entrance of the sink
  P   = polarization of both contacts, L = distance between them
Signal = (parallel - antiparallel detector voltage) / drive current.
The formulas are compared with a two-spin Kirchhoff network and with a
two-dimensional diffusion solution. Material values are rough typical ones
for a copper channel and a platinum sink wire at room temperature.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve

nm = 1e-9
rho, lam = 3.0e-8, 400 * nm            # channel: ohm m, m
width, thick = 100 * nm, 50 * nm       # channel cross-section
rho_m, lam_m, thick_m = 25e-8, 4 * nm, 20 * nm
w_sink = 50 * nm                       # sink wire width along the channel
r_int = 1.0e-15                        # interface resistance, ohm m^2
delta = 0.9                            # interface spin-flip strength
L, P, drive = 600 * nm, 0.3, 100e-6
R_tunnel = 100.0
area, area_j = width * thick, width * w_sink

R_N = rho * lam / area
r_film = rho_m * lam_m / np.tanh(thick_m / lam_m)
R_M = (r_int + r_film) / area_j


def eta_point(r_m):
    return 2 * r_m / (2 * r_m + R_N)


# A sink layer is (rho*lambda, thickness/lambda, number of cells).
FILM = (rho_m * lam_m, thick_m / lam_m, 100)
SHARP = (r_int / 1e-3, 1e-3, 2)        # interface with negligible spin flip
FLIPPING = (r_int / delta, delta, 60)  # interface with spin flip
STACK = [SHARP, FILM]


def network(sink_x=None, layers=STACK, r_contact=1e5, arm=4000 * nm):
    """Kirchhoff solution: signal/I, absorbed spin current/I, v(0)/I."""
    h = 5 * nm
    n = int(round((L + 2 * arm) / h)) + 1
    i_inj = int(round(arm / h))
    i_det = int(round((arm + L) / h))
    voltages = []
    for sign in (1, -1):
        links = []
        g_chan = area / (2 * rho * h)
        g_flip = area * h / (4 * rho * lam**2)
        for i in range(n):
            links.append((2 * i, 2 * i + 1, g_flip))
            if i < n - 1:
                links.append((2 * i, 2 * i + 2, g_chan))
                links.append((2 * i + 1, 2 * i + 3, g_chan))
        inj, det, count = 2 * n, 2 * n + 1, 2 * n + 2
        for lead, node, pol in ((inj, i_inj, P), (det, i_det, sign * P)):
            links.append((lead, 2 * node, (1 + pol) / (2 * r_contact)))
            links.append((lead, 2 * node + 1, (1 - pol) / (2 * r_contact)))
        entrance = None
        if sink_x is not None:
            up = 2 * int(round((arm + sink_x) / h))
            down = up + 1
            for r_layer, tau, cells in layers:
                step = tau / cells
                g_ser = area_j / (2 * r_layer * step)
                g_half = area_j * step / (8 * r_layer)
                for _ in range(cells):
                    new_up, new_down = count, count + 1
                    count += 2
                    links += [(up, new_up, g_ser), (down, new_down, g_ser),
                              (up, down, g_half), (new_up, new_down, g_half)]
                    if entrance is None:
                        entrance = (up, down, new_up, new_down, g_ser)
                    up, down = new_up, new_down
        a, b, g = (np.array(c) for c in zip(*links))
        a, b = a.astype(int), b.astype(int)
        rows = np.concatenate([a, b, a, b, [0, 1]])
        cols = np.concatenate([a, b, b, a, [0, 1]])
        vals = np.concatenate([g, g, -g, -g, [g_chan, g_chan]])
        matrix = sp.coo_matrix((vals, (rows, cols)), shape=(count, count))
        source = np.zeros(count)
        source[inj] = 1.0
        pot = spsolve(matrix.tocsc(), source)
        voltages.append(pot[det] - (pot[2 * n - 2] + pot[2 * n - 1]) / 2)
        if sign == 1:
            v_inj = (pot[2 * i_inj] - pot[2 * i_inj + 1]) / 2
            absorbed = 0.0
            if entrance is not None:
                u, d, u2, d2, gs = entrance
                absorbed = gs * ((pot[u] - pot[u2]) - (pot[d] - pot[d2]))
    return voltages[0] - voltages[1], absorbed, v_inj


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


# Signal without sink, then the factor for several positions.
bare = network()[0]
signal_0 = P**2 * R_N * np.exp(-L / lam)
assert close(bare, signal_0, 1e-3)
eta = eta_point(R_M)
positions = [0.0, 100 * nm, 300 * nm, 500 * nm, L]
net_eta = []
for x in positions:
    sig, absorbed, v_inj = network(x)
    net_eta.append(sig / bare)
    share = R_N / (2 * R_M + R_N)
    assert close(sig / bare, eta, 1e-3)
    assert close(absorbed, P * share * np.exp(-x / lam), 2e-3)
    v_pred = P * R_N / 2 * (1 - share * np.exp(-2 * x / lam))
    assert close(v_inj, v_pred, 2e-3)
assert np.ptp(net_eta) < 1e-4

# Much stronger and much weaker sinks.
for scale in (0.05, 20.0):
    scaled = [(r * scale, tau, m) for r, tau, m in STACK]
    got = network(200 * nm, scaled)[0] / bare
    assert close(got, eta_point(R_M * scale), 2e-3)

# Sink outside the interval, on either side.
s_out = 200 * nm
eta_out = 1 - R_N / (2 * R_M + R_N) * np.exp(-2 * s_out / lam)
for x in (-s_out, L + s_out):
    assert close(network(x)[0] / bare, eta_out, 1e-3)

# Interface that flips spins: input resistance of a diffusive layer.
r_lay, th = r_int / delta, np.tanh(delta)
r_flip = r_lay * (r_film + r_lay * th) / (r_lay + r_film * th)
R_M_flip = r_flip / area_j
eta_flip = eta_point(R_M_flip)
assert close(network(300 * nm, [FLIPPING, FILM])[0] / bare, eta_flip, 2e-3)

# Real tunnel contacts and leaky contacts.
real_bare = network(r_contact=R_tunnel)[0]
real = [network(x, r_contact=R_tunnel)[0] / real_bare
        for x in (100 * nm, 300 * nm)]
R_leaky = 0.5
leaky_bare = network(r_contact=R_leaky)[0]
leaky = [network(x, r_contact=R_leaky)[0] / leaky_bare
         for x in (100 * nm, 300 * nm)]
assert abs(leaky[0] / leaky[1] - 1) > 0.1

# Channel that ends a finite distance beyond the contacts. The left end
# absorbs spin and the right end is open, so for this sink midway between
# the contacts their effects nearly cancel; one such end alone changes eta
# by about 0.1%.
arm_short = 1000 * nm
eta_short = (network(300 * nm, arm=arm_short)[0]
             / network(arm=arm_short)[0])


def chain(n):
    main = np.full(n, 2.0)
    main[[0, -1]] = 1.0
    return sp.diags([main, -np.ones(n - 1), -np.ones(n - 1)], [0, 1, -1])


def strip_factor(center_nm, mixing=1.0, nz=20):
    """Factor from diffusion in length and thickness of the channel.

    mixing multiplies the transverse conductivity only. With mixing=1 the
    default 2.5 nm grid puts the factor about 0.0003 above its converged
    value, so the fourth decimal of the printed 2D factors is not reliable."""
    d_nm = thick / nm / nz
    d = d_nm * nm
    nx = int(round((L / nm + 400) / d_nm))
    x = (np.arange(nx) + 0.5) * d_nm - 200
    base = (sp.kron(chain(nx), sp.identity(nz))
            + mixing * sp.kron(sp.identity(nx), chain(nz))) / rho
    loss = np.full((nx, nz), d**2 / (rho * lam**2))
    loss[[0, -1], :] += d / (rho * (d / 2 + lam))
    source = np.zeros((nx, nz))
    source[np.argmin(abs(x)), :] = 1.0
    i_det = np.argmin(abs(x - L / nm))
    result = []
    for present in (False, True):
        diag = loss.copy()
        if present:
            under = abs(x - center_nm) < w_sink / nm / 2
            diag[under, 0] += d / (r_int + r_film + rho * d / (2 * mixing))
        m = (base + sp.diags(diag.ravel())).tocsc()
        v = spsolve(m, source.ravel()).reshape(nx, nz)
        result.append(v[i_det].mean())
    return result[1] / result[0]


k = 1 / lam
q = np.sqrt(k**2 + rho / (area * R_M * w_sink))
eta_width = np.exp(k * w_sink) / (
    np.cosh(q * w_sink) + (q / k + k / q) / 2 * np.sinh(q * w_sink))
assert close(strip_factor(300, mixing=1e4), eta_width, 3e-3)
eta_2d = strip_factor(300)
eta_2d_side = strip_factor(150)
assert close(eta_2d_side, eta_2d, 1e-3)
assert close(strip_factor(300, nz=10), eta_2d, 1e-2)
R_M_apparent = R_N * eta_2d / (2 * (1 - eta_2d))

print("INPUTS (material values rough, room temperature)")
print(f"channel resistivity      {rho*1e8:.1f} uOhm cm")
print(f"channel spin diff length {lam/nm:.0f} nm")
print(f"channel width, thickness {width/nm:.0f}, {thick/nm:.0f} nm")
print(f"sink resistivity         {rho_m*1e8:.0f} uOhm cm")
print(f"sink spin diff length    {lam_m/nm:.0f} nm")
print(f"sink thickness, width    {thick_m/nm:.0f}, {w_sink/nm:.0f} nm")
print(f"interface resistance     {r_int*1e15:.1f} fOhm m2")
print(f"contact distance L       {L/nm:.0f} nm")
print(f"polarization P           {P:.2f}")
print(f"drive current            {drive*1e6:.0f} uA")
print("MAIN RESULTS")
print(f"R_N                      {R_N:.3f} Ohm")
print(f"R_M, film part           {r_film/area_j:.4f} Ohm")
print(f"R_M, interface part      {r_int/area_j:.4f} Ohm")
print(f"R_M, total               {R_M:.4f} Ohm")
print(f"factor eta, formula      {eta:.4f}")
for x, f in zip(positions, net_eta):
    print(f"eta, network, a={x/nm:3.0f} nm   {f:.4f}")
print(f"signal without sink      {signal_0*1e3:.2f} mOhm")
print(f"signal with sink         {signal_0*eta*1e3:.2f} mOhm")
print(f"voltage change, no sink  {signal_0*drive*1e6:.3f} uV")
print(f"voltage change, sink     {signal_0*eta*drive*1e6:.3f} uV")
for x in positions[1:4]:
    i_abs = P * drive * np.exp(-x / lam) * R_N / (2 * R_M + R_N)
    print(f"absorbed I_M, a={x/nm:3.0f} nm   {i_abs*1e6:.2f} uA")
print(f"eta, {s_out/nm:.0f} nm outside      {eta_out:.4f}")
print("NEGLECTED EFFECTS")
print(f"interface flip strength  {delta:.1f} (rough)")
print(f"R_M with interface flips {R_M_flip:.4f} Ohm")
print(f"eta with interface flips {eta_flip:.4f}")
print(f"eta, finite width, 1D    {eta_width:.4f}")
print(f"eta, 2D, a=300 nm        {eta_2d:.4f}")
print(f"eta, 2D, a=150 nm        {eta_2d_side:.4f}")
print(f"R_M inferred from 2D eta {R_M_apparent:.4f} Ohm")
print(f"tunnel resistance        {R_tunnel:.0f} Ohm")
print(f"junction bias            {R_tunnel*drive*1e3:.0f} mV")
print(f"eta, tunnel, a=100 nm    {real[0]:.4f}")
print(f"eta, tunnel, a=300 nm    {real[1]:.4f}")
print(f"leaky contact resistance {R_leaky:.1f} Ohm")
print(f"eta, leaky, a=100 nm     {leaky[0]:.4f}")
print(f"eta, leaky, a=300 nm     {leaky[1]:.4f}")
print(f"channel beyond contacts  {arm_short/nm:.0f} nm")
print(f"eta, finite channel      {eta_short:.4f}")
print(f"eta if R_N is 20% higher {2*R_M/(2*R_M+1.2*R_N):.4f}")
print(f"eta if R_N is 20% lower  {2*R_M/(2*R_M+0.8*R_N):.4f}")
print("OK")
```

It prints:

```
INPUTS (material values rough, room temperature)
channel resistivity      3.0 uOhm cm
channel spin diff length 400 nm
channel width, thickness 100, 50 nm
sink resistivity         25 uOhm cm
sink spin diff length    4 nm
sink thickness, width    20, 50 nm
interface resistance     1.0 fOhm m2
contact distance L       600 nm
polarization P           0.30
drive current            100 uA
MAIN RESULTS
R_N                      2.400 Ohm
R_M, film part           0.2000 Ohm
R_M, interface part      0.2000 Ohm
R_M, total               0.4000 Ohm
factor eta, formula      0.2500
eta, network, a=  0 nm   0.2500
eta, network, a=100 nm   0.2500
eta, network, a=300 nm   0.2500
eta, network, a=500 nm   0.2500
eta, network, a=600 nm   0.2500
signal without sink      48.20 mOhm
signal with sink         12.05 mOhm
voltage change, no sink  4.820 uV
voltage change, sink     1.205 uV
absorbed I_M, a=100 nm   17.52 uA
absorbed I_M, a=300 nm   10.63 uA
absorbed I_M, a=500 nm   6.45 uA
eta, 200 nm outside      0.7241
NEGLECTED EFFECTS
interface flip strength  0.9 (rough)
R_M with interface flips 0.2184 Ohm
eta with interface flips 0.1540
eta, finite width, 1D    0.2291
eta, 2D, a=300 nm        0.2656
eta, 2D, a=150 nm        0.2656
R_M inferred from 2D eta 0.4339 Ohm
tunnel resistance        100 Ohm
junction bias            10 mV
eta, tunnel, a=100 nm    0.2514
eta, tunnel, a=300 nm    0.2509
leaky contact resistance 0.5 Ohm
eta, leaky, a=100 nm     0.3713
eta, leaky, a=300 nm     0.3121
channel beyond contacts  1000 nm
eta, finite channel      0.2500
eta if R_N is 20% higher 0.2174
eta if R_N is 20% lower  0.2941
OK
```
